**Worked problem: space-charge-limited current with exponential traps**

**Problem.** A model memory-oxide film of thickness L = 300 nm lies between two electrodes, one of which is an ohmic electron injector. The assumed film parameters are: relative permittivity 10, free-electron mobility μ = 1 cm²/(V s), effective density of states Nc = 10¹⁹ cm⁻³, total trap density Nt = 10¹⁸ cm⁻³ and trap temperature Tc = 1200 K. All are taken as independent of temperature. The traps have the density per unit energy

g(E) = (Nt/kTc) exp[−(Ec − E)/kTc], E < Ec.

(a) Derive J(V) for l = Tc/T > 1.
(b) Evaluate J at V = 5 V for T = 300 K and 400 K.
(c) Find the voltage at which the two curves cross, and test the premises there.

**Premises.** Only electrons carry current, and diffusion is neglected. Traps are filled below the quasi-Fermi level EF and empty above it. Free electrons obey Boltzmann statistics, and the trapped density nt far exceeds the free density n. The distance x runs from the injector, where the field vanishes. J, V and the field F denote magnitudes, q is the elementary charge and ε the absolute permittivity.

**Solution (a).** Integrating g(E) up to EF gives

nt = Nt exp[−(Ec − EF)/kTc].

With n = Nc exp[−(Ec − EF)/kT], this becomes n = Nc (nt/Nt)^l. Since J = qμnF, Poisson's equation reads

dF/dx = q nt/ε = (qNt/ε) [J/(qμNcF)]^(1/l).

Separating variables and using F(0) = 0,

F(x) = [((l+1)/l) qNt x/ε]^(l/(l+1)) [J/(qμNc)]^(1/(l+1)).

F varies as x^(l/(l+1)), so V = ∫₀ᴸ F dx = [(l+1)/(2l+1)] L F(L). Solving for J gives the Mark–Helfrich law:

J = q^(1−l) μNc [εl/(Nt(l+1))]^l [(2l+1)/(l+1)]^(l+1) V^(l+1)/L^(2l+1).

Equivalently,

J = qμNc (V/L) u^l h(l), u = εV/(qNtL²),
h(l) = [l/(l+1)]^l [(2l+1)/(l+1)]^(l+1).

**Solution (b).** Here qμNc = 1.60 A/(V cm), V/L = 1.67 × 10⁵ V/cm and u = 0.0307.

| T (K) | l | h(l) | J (A/cm²) |
|---|---|---|---|
| 300 | 4 | 7.74 | 1.84 |
| 400 | 3 | 3.96 | 30.6 |

To check nt ≫ n, use nt(L) = Nt u l(2l+1)/(l+1)². At x = L, n/nt is 8.6 × 10⁻⁴ at 300 K and 0.016 at 400 K. The ratio grows toward the injector as x^(−(l−1)/(l+1)). At 400 K it reaches 1 at x = 0.079 nm; in this solution, the layer between the injector and that point carries a fraction 5.5 × 10⁻⁷ of V.

**Solution (c).** Equating the currents for l₁ and l₂ gives

V× = (qNtL²/ε) [h(l₂)/h(l₁)]^(1/(l₁−l₂)) = 83.3 V.

For large l, h(l) → 2^(l+1) e^(−3/2), so

J → 2e^(−3/2) qμNc (V/L)(2u)^l.

The dependence on l disappears at 2u = 1, or

V* = qNtL²/(2ε) = 81.4 V.

The two voltages differ by 2.2 percent. At V×, however, the formulas give n/nt = 4.0 at 300 K and 4.5 at 400 K for x = L, and larger ratios nearer the injector. The premise nt ≫ n therefore fails throughout the film, and the crossing is an extrapolation of the low-voltage law.